**Merz's law against an inverse-square-field barrier**

The program shows that switching times obeying $\ln t=\ln t_1+B^2/E^2$ give an almost straight plot against $1/E$, with $R^2=1/(1+\kappa r^2)$. Here $E$ is the field, $B$ the activation field, $N$ the number of fields equally spaced in $1/E$, $\kappa=(N^2-4)/[15(N-1)^2]$ and $r=(E_{\max}-E_{\min})/(E_{\max}+E_{\min})$. It asserts that this formula agrees with direct least-squares fits for several windows, and that $R^2$ is the same when Merz data are plotted against $1/E^2$. Further assertions compare the wrong-choice probability with simulated experiments, the nucleation barriers with numerical maximization, and the offset-field formula with a fit. For six fields from 2 to 3 MV/cm the output gives $R^2=0.9966$ and, with a scatter of 0.25 in $\ln t$, a 22% chance that the wrong law fits better. At 1 MV/cm the two laws predict $2.7\times10^{14}$ s and $1.6\times10^{6}$ s. Lowering the smallest field to 1.60 MV/cm, or taking ten independent repeats at each field, brings the chance that Merz's law wrongly fits better to about 1% or below when the inverse-square law is true.

## Program and output

```python
"""
Result under test: switching times obeying an inverse-square-field law,
    ln t = ln t1 + B^2 / E^2,
give an almost straight plot of ln t against x = 1/E. For N fields equally
spaced in x, the squared correlation of that plot is
    R2 = 1 / (1 + kappa r^2),  kappa = (N^2-4) / (15 (N-1)^2),
    r = (Emax-Emin) / (Emax+Emin).
Thus a straight plot does not establish Merz's law, ln t = ln t0 + A/E.
Symbols: E field (MV/cm), t switching time (s), B and A activation fields
(MV/cm), xc and h centre and half-width of the window in x (cm/MV),
s standard deviation of the scatter in ln t, w wall energy (J/m^2),
P polarization (C/m^2), d film thickness.
All example parameters are round, illustrative values; B and t1 describe a
film that needs higher fields to switch than most hafnia capacitors.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import norm

B = 7.5
t1 = 1e-10
E_min, E_max, N = 2.0, 3.0, 6
scatter = 0.25
E_low = 1.0
T = 300.0
P = 0.20
thickness_nm = 10.0
eps_r = 30.0
breakdown = 4.0
side_um, resistance = 5.0, 50.0
field_spread = 0.05
imprint = 0.1
target_error = 0.01


def log_time(E):
    return np.log(t1) + (B / E) ** 2


def window(low, high, n):
    return np.linspace(1 / high, 1 / low, n)


def line_fit(regressor, y):
    slope, intercept = np.polyfit(regressor, y, 1)
    residual = y - intercept - slope * regressor
    r2 = 1 - np.sum(residual**2) / np.sum((y - y.mean()) ** 2)
    return slope, intercept, residual, r2


def r2_formula(low, high, n):
    r = (high - low) / (high + low)
    return 1 / (1 + (n**2 - 4) / (15 * (n - 1) ** 2) * r**2)


def curvature_signal(low, high, n, s):
    half = (1 / low - 1 / high) / 2
    v4 = 4 * (n + 1) * (n**2 - 4) / (45 * (n - 1) ** 3)
    return B**2 * half**2 * np.sqrt(n * v4) / s


def wrong_choice(low, high, n, s):
    R = np.sqrt(r2_formula(low, high, n))
    return norm.cdf(-curvature_signal(low, high, n, s) / np.sqrt(2 * (1 + R)))


# Squared correlations from actual fits, for several windows and grid sizes.
for low, high, n in [(2, 3, 6), (1, 3, 5), (1.5, 3, 12), (2, 2.5, 3)]:
    grid = window(low, high, n)
    direct = line_fit(grid, log_time(1 / grid))[3]
    reverse = line_fit(grid**2, 4.0 + 30 * grid)[3]
    assert abs(direct - r2_formula(low, high, n)) < 1e-10
    assert abs(reverse - direct) < 1e-10

x = window(E_min, E_max, N)
fields = 1 / x
y = log_time(fields)
xc, h = (x[0] + x[-1]) / 2, (x[-1] - x[0]) / 2
m = (N + 1) / (3 * (N - 1))
A, log_t0, misfit, R2 = line_fit(x, y)
assert abs(A - 2 * B**2 * xc) < 1e-8
assert abs(log_t0 - np.log(t1) + B**2 * (xc**2 - m * h**2)) < 1e-8
u = (x - xc) / h
assert np.allclose(misfit, B**2 * h**2 * (u**2 - m), atol=1e-9)
z = curvature_signal(E_min, E_max, N, scatter)
assert abs(np.sum(misfit**2) / scatter**2 - z**2) < 1e-8

# Extrapolation, with either law taken as the true one.
log_true_low = log_time(E_low)
log_merz_low = log_t0 + A / E_low
gap = B**2 * ((1 / E_low - xc) ** 2 - m * h**2)
assert abs(log_true_low - log_merz_low - gap) < 1e-8
merz_data = log_t0 + A * x
B2_reverse, log_t1_reverse, _, _ = line_fit(x**2, merz_data)
assert abs(B2_reverse - R2 * A / (2 * xc)) < 1e-8
log_square_low = log_t1_reverse + B2_reverse / E_low**2

# Simulated experiments with the inverse-square law true: how often does
# Merz's law fit better?
rng = np.random.default_rng(7)


def simulated_error(low, high, n, s, trials=100000):
    grid = window(low, high, n)
    data = log_time(1 / grid)[:, None] + s * rng.standard_normal((n, trials))
    ones = np.ones(n)
    rss_merz = np.linalg.lstsq(np.column_stack((ones, grid)), data, rcond=None)[1]
    rss_square = np.linalg.lstsq(np.column_stack((ones, grid**2)), data, rcond=None)[1]
    return np.mean(rss_merz < rss_square)


p_wrong = wrong_choice(E_min, E_max, N, scatter)
p_sim = simulated_error(E_min, E_max, N, scatter)
assert abs(p_wrong - p_sim) < 0.007
E_wide = brentq(lambda e: wrong_choice(e, E_max, N, scatter) - target_error, 1.0, 2.5)
p_wide_sim = simulated_error(E_wide, E_max, N, scatter)
assert abs(p_wide_sim - target_error) < 0.002
R2_wide = line_fit(window(E_wide, E_max, N), log_time(1 / window(E_wide, E_max, N)))[3]
repeats = 1
while wrong_choice(E_min, E_max, N, scatter / np.sqrt(repeats)) > target_error:
    repeats += 1
p_repeat_sim = simulated_error(E_min, E_max, N, scatter / np.sqrt(repeats))
assert p_repeat_sim < target_error + 0.002


# A Merz law with an offset field can imitate the inverse-square curvature.
def offset_rss(offset):
    return np.sum(line_fit(1 / (fields - offset), y)[2] ** 2)


offset_fit = minimize_scalar(offset_rss, bounds=(0, 1.5), method="bounded")
offset_formula = 1 / (3 * xc)
offset_rms = np.sqrt(offset_fit.fun / N)
merz_rms = np.sqrt(np.mean(misfit**2))
assert abs(offset_fit.x / offset_formula - 1) < 0.03  # finite window width
assert offset_rms < 0.1 * merz_rms
c2, c1, _ = np.polyfit(x, A / (fields - imprint), 2)
imprint_share = 2 * c2 * xc / (c1 + 2 * c2 * xc)
imprint_formula = 2 * imprint * xc / (1 - imprint * xc)
assert abs(imprint_share / imprint_formula - 1) < 0.03  # finite window width

# Nucleation barriers found by maximizing the energy over the radius.
kT = const.k * T
w = (3 * P**2 * kT * (B * 1e8) ** 2 / (4 * np.pi)) ** (1 / 3)
wall = w * 1e-18 / const.e


def barrier(shape, E):
    gain = 2 * P * E * 1e8 * 1e-27 / const.e

    def energy(r):
        if shape == "sphere":
            return 4 * np.pi * r**2 * wall - gain * 4 * np.pi * r**3 / 3
        return thickness_nm * (2 * np.pi * r * wall - gain * np.pi * r**2)

    best = minimize_scalar(lambda r: -energy(r), bounds=(0, 20), method="bounded")
    return -best.fun, best.x


for E in (1.0, 2.0, 3.0):
    sphere = 4 * np.pi * w**3 / (3 * (P * E * 1e8) ** 2) / const.e
    cylinder = np.pi * w**2 * thickness_nm * 1e-9 / (2 * P * E * 1e8) / const.e
    assert abs(barrier("sphere", E)[0] / sphere - 1) < 1e-6
    assert abs(barrier("cylinder", E)[0] / cylinder - 1) < 1e-6
    assert abs(barrier("sphere", E)[1] / (w / (P * E * 1e8) * 1e9) - 1) < 1e-3
crossover = brentq(lambda e: barrier("sphere", e)[0] - barrier("cylinder", e)[0], 0.1, 2)
crossover_formula = 8 * w / (3 * P * thickness_nm * 1e-9) / 1e8
assert abs(crossover / crossover_formula - 1) < 1e-4

# Field energy of a uniformly polarized sphere, in units (2P)^2 volume / eps.
inside = 0.5 / 9
angular = quad(lambda c: 1 + 3 * c**2, -1, 1)[0]
radial = quad(lambda r: r**-4, 1, np.inf)[0]
outside = 0.5 / 9 * 2 * np.pi * angular * radial / (4 * np.pi / 3)
assert abs(inside + outside - 1 / 6) < 1e-10
eps = eps_r * const.epsilon_0
depol_ratio = [(inside + outside) * (2 * P) ** 2 / eps / (2 * P * E * 1e8)
               for E in (E_min, E_max)]
assert np.allclose(depol_ratio, [P / (3 * eps * E * 1e8) for E in (E_min, E_max)])

# Temperature drift whose effect at the lowest field equals the end misfit.
drift = T * misfit[-1] / (B / E_min) ** 2
drift_effect = (B / E_min) ** 2 * (1 - T / (T + drift))
assert abs(drift_effect / misfit[-1] - 1) < 0.03  # first-order estimate

# Rough series-resistance drop at top field, as if all the switched charge
# flowed at a steady rate within the switching time t.
t_fast = np.exp(log_time(E_max))
current = 2 * P * (side_um * 1e-6) ** 2 / t_fast
drop = current * resistance
relative_drop = drop / (E_max * 1e8 * thickness_nm * 1e-9)
drop_shift = log_time(E_max * (1 - relative_drop)) - log_time(E_max)
assert abs(drop_shift / (2 * (B / E_max) ** 2 * relative_drop) - 1) < 0.03

# Half-switching time of regions with Gaussian local-field factors.
factor = np.linspace(1 - 6 * field_spread, 1 + 6 * field_spread, 2001)
weight = norm.pdf(factor, 1, field_spread)
weight /= weight.sum()


def log_half_time(E):
    local = log_time(factor * E)
    return brentq(lambda q: np.sum(weight * -np.expm1(-np.exp(q - local))) - 0.5,
                  log_time(E) - 8, log_time(E) + 8)


half_times = np.array([log_half_time(E) for E in fields])
spread_curvature = np.polyfit(x, half_times, 2)[0] / B**2

print(f"Inverse-square activation field B = {B:.1f} MV/cm; t1 = {t1:.1e} s")
print(f"Window {E_min:.1f} to {E_max:.1f} MV/cm; N = {N}; scatter in ln t = {scatter:.2f}")
print(f"Centre xc = {xc:.5f} cm/MV; half-width h = {h:.5f} cm/MV")
print(f"Relative half-width r = {h / xc:.3f}; grid factor m = {m:.4f}")
print("E (MV/cm) | true t (s) | Merz-fit t (s) | misfit in ln t")
for E, value, error in zip(fields, y, misfit):
    print(f"{E:.3f} | {np.exp(value):.3e} | {np.exp(value - error):.3e} | {error:+.3f}")
print(f"Fitted Merz activation field A = {A:.2f} MV/cm")
print(f"Fitted Merz prefactor t0 = {np.exp(log_t0):.2e} s")
print(f"R2 of straight plot, no scatter = {R2:.5f}")
print(f"R2 for a twofold field range, same N = {r2_formula(1, 2, N):.5f}")
print(f"RMS misfit in ln t = {merz_rms:.3f}")
print(f"Curvature signal z = {z:.2f}")
print(f"Wrong-law probability: formula {p_wrong:.3f}, simulation {p_sim:.3f}")
print(f"At {E_low:.1f} MV/cm, inverse-square truth: t = {np.exp(log_true_low):.2e} s")
print(f"At {E_low:.1f} MV/cm, fitted Merz law: t = {np.exp(log_merz_low):.2e} s")
print(f"The same Merz time = {np.exp(log_merz_low) / const.day:.1f} days")
print(f"Difference in ln t at that field = {gap:.2f}")
print(f"If Merz is true, fitted inverse-square B = {np.sqrt(B2_reverse):.3f} MV/cm")
print(f"Its prediction at {E_low:.1f} MV/cm: t = {np.exp(log_square_low):.2e} s")
print(f"Target wrong-law probability if inverse-square law is true = {target_error:.2f}")
print(f"Lowest field needed for target = {E_wide:.3f} MV/cm")
print(f"Switching time at that field = {np.exp(log_time(E_wide)):.3f} s")
print(f"R2 of straight plot in widened window = {R2_wide:.5f}")
print(f"Simulated wrong-law probability there = {p_wide_sim:.4f}")
print(f"Repeats per field needed in original window = {repeats}")
print(f"Simulated wrong-law probability with repeats = {p_repeat_sim:.4f}")
print(f"Offset E0: formula {offset_formula:.3f}, fit {offset_fit.x:.3f} MV/cm")
print(f"RMS misfit of offset Merz law in ln t = {offset_rms:.5f}")
print(f"Imprint {imprint:.1f} MV/cm: share of inverse-square curvature = {imprint_share:.3f}")
print(f"Top field / rough breakdown field {breakdown:.1f} MV/cm = {E_max / breakdown:.2f}")
print(f"At {T:.0f} K, drift shifting ln t at the lowest field by as much as the end misfit = {drift:.2f} K")
print(f"Capacitor side = {side_um:.1f} um; series resistance = {resistance:.0f} ohm")
print(f"Series voltage drop at top field if all charge flows within t = {drop * 1000:.2f} mV; ln t shift = {drop_shift:.3f}")
print(f"Local-field spread = {100 * field_spread:.0f} %; curvature / B^2 = {spread_curvature:.3f}")
print(f"Half-time shifts in ln t, top and low field = "
      f"{half_times[0] - y[0]:.3f}, {half_times[-1] - y[-1]:.3f}")
print(f"P = {P * 100:.0f} uC/cm2; thickness = {thickness_nm:.0f} nm; eps_r = {eps_r:.0f}")
print(f"Wall energy implied by spherical nucleus = {w:.4f} J/m2")
print(f"Sphere radii at {E_min:.0f} and {E_max:.0f} MV/cm = "
      f"{barrier('sphere', E_min)[1]:.3f}, {barrier('sphere', E_max)[1]:.3f} nm")
print(f"Sphere barrier at {E_min:.0f} MV/cm = {barrier('sphere', E_min)[0]:.3f} eV")
print(f"Cylinder barrier at {E_min:.0f} MV/cm = {barrier('cylinder', E_min)[0]:.3f} eV")
print(f"Sphere-cylinder barrier crossover = {crossover:.3f} MV/cm")
print(f"Uncompensated depolarization / field gain at {E_min:.0f}, {E_max:.0f} MV/cm = "
      f"{depol_ratio[0]:.2f}, {depol_ratio[1]:.2f}")
print("finished without a failed check")
```

Printed output:

```
Inverse-square activation field B = 7.5 MV/cm; t1 = 1.0e-10 s
Window 2.0 to 3.0 MV/cm; N = 6; scatter in ln t = 0.25
Centre xc = 0.41667 cm/MV; half-width h = 0.08333 cm/MV
Relative half-width r = 0.200; grid factor m = 0.4667
E (MV/cm) | true t (s) | Merz-fit t (s) | misfit in ln t
3.000 | 5.180e-08 | 4.206e-08 | +0.208
2.727 | 1.925e-07 | 2.007e-07 | -0.042
2.500 | 8.103e-07 | 9.573e-07 | -0.167
2.308 | 3.866e-06 | 4.567e-06 | -0.167
2.143 | 2.090e-05 | 2.179e-05 | -0.042
2.000 | 1.280e-04 | 1.039e-04 | +0.208
Fitted Merz activation field A = 46.87 MV/cm
Fitted Merz prefactor t0 = 6.89e-15 s
R2 of straight plot, no scatter = 0.99660
R2 for a twofold field range, same N = 0.99061
RMS misfit in ln t = 0.156
Curvature signal z = 1.53
Wrong-law probability: formula 0.222, simulation 0.223
At 1.0 MV/cm, inverse-square truth: t = 2.69e+14 s
At 1.0 MV/cm, fitted Merz law: t = 1.57e+06 s
The same Merz time = 18.2 days
Difference in ln t at that field = 18.96
If Merz is true, fitted inverse-square B = 7.487 MV/cm
Its prediction at 1.0 MV/cm: t = 2.29e+14 s
Target wrong-law probability if inverse-square law is true = 0.01
Lowest field needed for target = 1.602 MV/cm
Switching time at that field = 0.327 s
R2 of straight plot in widened window = 0.99219
Simulated wrong-law probability there = 0.0102
Repeats per field needed in original window = 10
Simulated wrong-law probability with repeats = 0.0075
Offset E0: formula 0.800, fit 0.796 MV/cm
RMS misfit of offset Merz law in ln t = 0.00817
Imprint 0.1 MV/cm: share of inverse-square curvature = 0.087
Top field / rough breakdown field 4.0 MV/cm = 0.75
At 300 K, drift shifting ln t at the lowest field by as much as the end misfit = 4.44 K
Capacitor side = 5.0 um; series resistance = 50 ohm
Series voltage drop at top field if all charge flows within t = 9.65 mV; ln t shift = 0.040
Local-field spread = 5 %; curvature / B^2 = 0.995
Half-time shifts in ln t, top and low field = -0.376, -0.443
P = 20 uC/cm2; thickness = 10 nm; eps_r = 30
Wall energy implied by spherical nucleus = 0.0281 J/m2
Sphere radii at 2 and 3 MV/cm = 0.703, 0.469 nm
Sphere barrier at 2 MV/cm = 0.364 eV
Cylinder barrier at 2 MV/cm = 1.939 eV
Sphere-cylinder barrier crossover = 0.375 MV/cm
Uncompensated depolarization / field gain at 2, 3 MV/cm = 1.25, 0.84
finished without a failed check
```
